**Strain balance of a coherent (001) stack: force condition against four approximate rules**

A free stack that is periodic or held flat chooses the in-plane constant $a$ at which $\sum_i t_i\sigma_i=0$, with $t_i$ the strained thickness and $\sigma_i=A\varepsilon(1+\kappa\varepsilon+\dots)$ the Cauchy stress, where $\varepsilon=(a-a_i)/a_i$, $A$ is the biaxial modulus, $r=2C_{12}/C_{11}$, $\kappa=\frac12+r+3B/(2A)$ and $B$ combines the third-order constants. The rules $\sum t_iw_i=0$ have $w=\varepsilon$ (T), $A\varepsilon$ (M), $A\varepsilon/a_i$ (P) and $A\varepsilon(1+\kappa\varepsilon)$ (K). For a zincblende model with Morse bonds and angle terms, the program asserts the closed forms of $C_{11}$ and $C_{12}$, the values of $A$, $r$ and $\kappa$ against directly relaxed layers, the identity $dE/da=2\sigma ac$, the origin of rule P, and error orders 0, 1, 1, 2. It also asserts agreement with plane-by-plane relaxed superlattices up to an interface shift that doubles when the period is halved, the linear misfit estimate, and the Stoney curvature against a layered minimisation. The output gives $\kappa\approx-2.7$ and errors in $t_b/t_w$, relative to the true ratio 1.786, of $+9.0\%$ (T), $-6.9\%$ (M), $-9.3\%$ (P) and $-0.02\%$ (K). At true balance the zero-order (004) peak lies $-120$ arcsec from the substrate peak.

## Check in Python

```python
# Strain balance of a coherent (001) stack of cubic layers, common in-plane constant a.
# Result under test: a free stack, periodic or held flat, chooses a where sum_i t_i sigma_i = 0
# (t strained thickness, sigma in-plane Cauchy stress), with
#   sigma = A eps (1 + kappa eps + ...), eps = (a - a_i)/a_i, r = 2 C12/C11,
#   A = C11 + C12 - 2 C12^2/C11, kappa = 1/2 + r + 3B/(2A),
#   B = C111 (2 - r^3)/6 + C112 (1 - r + r^2) - r C123   (Brugger constants).
# Rules sum t w = 0:  T: w = eps;  M: w = A eps;  P: w = A eps/a_i;
#   K: w = A eps (1 + kappa eps);  X: w = sigma (exact).
# Model: common-anion zincblende, Morse bonds D(1-exp(-s(rho-d)))^2, d = sqrt(3) a_i/4,
# angles (g/2)(d/rho)^m (d'/rho')^m (cos+1/3)^2. Material = (a_i, D, s, g).
# h = spacing of atomic planes, c = 4h, one monolayer (ML) = 2h. Units nm, eV, GPa.
import numpy as np, mpmath as mp, sympy as sp
from scipy.constants import e as charge
from scipy.optimize import brentq, minimize_scalar

GPA = charge*1e18          # GPa per eV/nm^3
mp.mp.dps = 30
IS = 1e-30                 # complex-step size

def site(ax, ay, hu, hd, U, L, m, lib=np):
    """Energy of one atom: two bonds up (material U), two bonds down (material L)."""
    p, q = (ax*ax + ay*ay)/16, (ax*ax - ay*ay)/16
    ru, rd = lib.sqrt(p + hu*hu), lib.sqrt(p + hd*hd)
    du, dd = lib.sqrt(3)*U[0]/4, lib.sqrt(3)*L[0]/4
    bond = U[1]*(1 - lib.exp(-U[2]*(ru - du)))**2 + L[1]*(1 - lib.exp(-L[2]*(rd - dd)))**2
    fu, fd = (du/ru)**m, (dd/rd)**m
    dev = lambda cs: ((3*cs + 1)/3)**2
    ang = U[3]*fu*fu*dev((hu*hu - p)/ru**2) + L[3]*fd*fd*dev((hd*hd - p)/rd**2)
    ang = ang + 2*lib.sqrt(U[3]*L[3])*fu*fd*(dev((q - hu*hd)/(ru*rd)) + dev((-q - hu*hd)/(ru*rd)))
    return bond + ang/2

def constants(mat, m):
    M = tuple(mp.mpf(x) for x in mat); a = M[0]
    def W(e1, e2, e3):
        h = a*mp.sqrt(1 + 2*e3)/4
        return 8*site(a*mp.sqrt(1 + 2*e1), a*mp.sqrt(1 + 2*e2), h, h, M, M, m, mp)/a**3
    d = lambda *n: float(mp.diff(W, (0, 0, 0), n))*GPA
    c = dict(C11=d(2, 0, 0), C12=d(1, 1, 0), C111=d(3, 0, 0), C112=d(2, 1, 0), C123=d(1, 1, 1))
    assert abs(d(0, 0, 2)/c['C11'] - 1) < 1e-10 and abs(d(1, 0, 2)/c['C112'] - 1) < 1e-10
    r = 2*c['C12']/c['C11']; A = c['C11'] + c['C12'] - r*c['C12']
    B = c['C111']*(2 - r**3)/6 + c['C112']*(1 - r + r*r) - r*c['C123']
    c.update(r=r, A=A, B=B, kappa=0.5 + r + 1.5*B/A)
    return c

def layer(mat, m, a):
    """z-relaxed layer: c, Cauchy stress from straining x alone, energy per 8-atom cell."""
    dz = lambda h: site(a, a, h + 1j*IS, h + 1j*IS, mat, mat, m).imag/IS
    h = brentq(dz, 0.93*mat[0]/4, 1.07*mat[0]/4, xtol=1e-17, rtol=1e-15)
    sig = 8*site(a + 1j*IS, a, h, h, mat, mat, m).imag/IS/(a*4*h)*GPA
    return 4*h, sig, 8*site(a, a, h, h, mat, mat, m)

def weight(rule, mat, c, m, a):
    eps = a/mat[0] - 1
    if rule == 'X':
        return layer(mat, m, a)[1]
    return {'T': eps, 'M': c['A']*eps, 'P': c['A']*eps/mat[0],
            'K': c['A']*eps*(1 + c['kappa']*eps)}[rule]

def ratios(w, b, cw, cb, m, a):
    return {k: -weight(k, w, cw, m, a)/weight(k, b, cb, m, a) for k in 'TMPKX'}

a_s, well, barr, m, n_w = 0.560, (0.570, 2.5, 12.0, 2.2), (0.555, 2.8, 12.0, 2.4), 3, 28
con = {(n, mm): constants(x, mm) for n, x in (('w', well), ('b', barr)) for mm in (0, m)}
cw, cb = con['w', m], con['b', m]

# single-layer tests: closed forms, A, r, kappa, envelope identity
direct_kappa = {}
for (n, mm), c in con.items():
    x = well if n == 'w' else barr
    assert abs((c['C11'] + 2*c['C12'])/(2*x[1]*x[2]**2/x[0]*GPA) - 1) < 1e-10
    assert abs((c['C11'] - c['C12'])/(256*x[3]/(9*x[0]**3)*GPA) - 1) < 1e-10
    u = 1e-3
    up, dn = layer(x, mm, x[0]*(1 + u)), layer(x, mm, x[0]*(1 - u))
    assert abs((up[1] - dn[1])/(2*u)/c['A'] - 1) < 2e-4
    assert abs(-(up[0] - dn[0])/(2*u*x[0])/c['r'] - 1) < 2e-4
    direct_kappa[n, mm] = (up[1] + dn[1])/(2*c['A']*u*u)
    assert abs(direct_kappa[n, mm] - c['kappa']) < 2e-3
    dl = 1e-5; c0, s0, _ = layer(x, mm, a_s)
    slope = (layer(x, mm, a_s + dl)[2] - layer(x, mm, a_s - dl)[2])/(2*dl)*GPA
    assert abs(slope/(2*s0*a_s*c0) - 1) < 1e-5

# symbolic: origin of rule P; kappa of an energy exactly quadratic in Lagrangian strain
a, a1, a2, A1, A2, t1, t2, C11, C12 = sp.symbols('a a1 a2 A1 A2 t1 t2 C11 C12', positive=True)
root = sp.solve(sp.diff(t1*A1*(a/a1 - 1)**2 + t2*A2*(a/a2 - 1)**2, a), a)[0]
assert sp.simplify(root - (A1*t1*a1*a2**2 + A2*t2*a2*a1**2)/(A1*t1*a2**2 + A2*t2*a1**2)) == 0
e1, e2, e3, ep = sp.symbols('e1 e2 e3 ep')
Wq = C11*(e1**2 + e2**2 + e3**2)/2 + C12*(e1*e2 + e1*e3 + e2*e3)
z = sp.solve(sp.diff(Wq, e3), e3)[0]; eta = {e1: ep + ep**2/2, e2: ep + ep**2/2}
sq = (sp.diff(Wq, e1).subs(e3, z)/sp.sqrt(1 + 2*z)).subs(eta)
k1, k2 = sp.diff(sq, ep).subs(ep, 0), sp.diff(sq, ep, 2).subs(ep, 0)/2
assert sp.simplify(k2/k1 - sp.Rational(1, 2) - 2*C12/C11) == 0

# error orders when both mismatches are scaled down
err = []
for sc in (0.04, 0.02):
    w2, b2 = [(a_s/(1 + sc*(a_s/x[0] - 1)),) + x[1:] for x in (well, barr)]
    c2w, c2b = constants(w2, m), constants(b2, m)
    R = ratios(w2, b2, c2w, c2b, m, a_s)
    err.append({k: R[k]/R['X'] - 1 for k in 'TMPK'})
assert abs(err[1]['T'] - (c2b['A']/c2w['A'] - 1)) < 5e-3
order = {k: np.log2(err[0][k]/err[1][k]) for k in 'TMPK'}
for k, o in zip('TMPK', (0, 1, 1, 2)):
    assert abs(order[k] - o) < 0.15

R = ratios(well, barr, cw, cb, m, a_s)
R0 = ratios(well, barr, con['w', 0], con['b', 0], 0, a_s)
assert all(abs(R[k]/R0[k] - 1) < 1e-10 for k in 'TMP') and abs(R['X']/R0['X'] - 1) > 0.02
assert abs(R['K']/R['X'] - 1) < 0.01 and abs(R0['K']/R0['X'] - 1) < 0.01
assert R['T'] > 1.03*R['X'] and R['P'] < R['M'] < 0.97*R['X']

def a_rule(rule, nw, nb):
    f = lambda x: (nw*layer(well, m, x)[0]*weight(rule, well, cw, m, x)
                   + nb*layer(barr, m, x)[0]*weight(rule, barr, cb, m, x))
    return brentq(f, 0.557, 0.564, xtol=1e-15, rtol=1e-15)

def superlattice(nw, nb):
    """Relax every plane spacing and a of a free periodic stack."""
    U = tuple(np.array([x]*(2*nw) + [y]*(2*nb)) for x, y in zip(well, barr))
    L = tuple(np.roll(x, 1) for x in U)
    def grad(v):
        h, x = v[:-1], v[-1]; hd = np.roll(h, 1)
        gu = site(x, x, h + 1j*IS, hd, U, L, m).imag/IS
        gd = site(x, x, h, hd + 1j*IS, U, L, m).imag/IS
        ga = site(x + 1j*IS, x + 1j*IS, h, hd, U, L, m).imag.sum()/IS
        return np.append(gu + np.roll(gd, -1), ga)
    v = np.array([layer(well, m, a_s)[0]/4]*(2*nw) + [layer(barr, m, a_s)[0]/4]*(2*nb) + [a_s])
    H = np.array([(grad(v + 1e-6*u) - grad(v - 1e-6*u))/2e-6 for u in np.eye(len(v))])
    H = (H + H.T)/2
    assert np.linalg.eigvalsh(H)[0] > 0
    for _ in range(30):
        v = v - np.linalg.solve(H, grad(v))
    assert np.abs(grad(v)).max() < 1e-8
    return v[-1], v[:-1].sum()

a_half, _ = superlattice(14, 26)
a_full, period = superlattice(28, 52)
pred = {k: a_rule(k, 28, 52) for k in 'TMPKX'}
shrink = (a_half - pred['X'])/(a_full - pred['X'])
assert abs(shrink - 2) < 0.1
assert abs(a_full - pred['X']) < 0.1*min(abs(pred[k] - pred['X']) for k in 'TMP')
period_c = 14*layer(well, m, a_full)[0] + 26*layer(barr, m, a_full)[0]
assert abs(period/period_c - 1) < 1e-4
emin = minimize_scalar(lambda x: 28*layer(well, m, x)[2] + 52*layer(barr, m, x)[2],
                       bounds=(0.557, 0.564), method='bounded', options={'xatol': 1e-10})
assert abs(emin.x - pred['X']) < 2e-7

c_w, s_w, _ = layer(well, m, a_s); c_b, s_b, _ = layer(barr, m, a_s)
t_w = n_w*c_w/2
lam, M_s, h_s, N_p = 0.154, 120.0, 5.0e5, 50
theta = lambda c: np.arcsin(2*lam/c)

def bend(t_b):
    """Curvature (1/m) from minimising the biaxial energy with strain e0 + k z."""
    ns = 4000
    t = np.concatenate([np.full(ns, h_s/ns), np.tile([t_w, t_b], N_p)])
    mod = np.concatenate([np.full(ns, M_s), np.tile([cw['A'], cb['A']], N_p)])
    pre = np.concatenate([np.zeros(ns), np.tile([s_w, s_b], N_p)])
    zz = (np.cumsum(t) - t/2)/h_s - 0.5
    K = [[(mod*t).sum(), (mod*t*zz).sum()], [(mod*t*zz).sum(), (mod*t*zz*zz).sum()]]
    return -np.linalg.solve(K, [-(pre*t).sum(), -(pre*t*zz).sum()])[1]/h_s*1e9

print(f"substrate a_s = {a_s:.3f} nm; angle exponent m = {m}; well = {n_w} ML")
print(f"1 eV/nm^3 = {GPA:.6f} GPa")
for n, x, c, cc, ss in (('well', well, cw, c_w, s_w), ('barrier', barr, cb, c_b, s_b)):
    ee = a_s/x[0] - 1
    print(f"{n}: a = {x[0]:.3f} nm, D = {x[1]} eV, s = {x[2]} 1/nm, g = {x[3]} eV")
    print(f"  C11 = {c['C11']:.2f}, C12 = {c['C12']:.2f}, A = {c['A']:.2f} GPa, r = {c['r']:.4f}")
    print(f"  C111 = {c['C111']:.1f}, C112 = {c['C112']:.1f}, C123 = {c['C123']:.1f}, B = {c['B']:.1f} GPa")
    print(f"  kappa formula = {c['kappa']:.4f}, direct = {direct_kappa[n[0], m]:.4f}, 1/2 + r = {0.5 + c['r']:.4f}")
    print(f"  kappa for m = 0: {con[n[0], 0]['kappa']:.4f}")
    print(f"  eps = {100*ee:.4f} %, c = {cc:.5f} nm")
    print(f"  A eps = {c['A']*ee:.4f}, with kappa = {c['A']*ee*(1 + c['kappa']*ee):.4f}, exact = {ss:.4f} GPa")
print(f"A_w/A_b = {cw['A']/cb['A']:.4f}; a_b/a_w = {barr[0]/well[0]:.4f}; M to X factor = {R['X']/R['M']:.4f}")
print(f"well thickness t_w = {t_w:.3f} nm; t_w sigma_w = {t_w*s_w:.3f} N/m")
print(f"X-ray wavelength = {lam} nm; substrate (004) angle = {np.degrees(theta(a_s)):.4f} deg")
print(f"bending: {N_p} periods, substrate {h_s/1e3:.0f} um, M_s = {M_s:.0f} GPa")
for k in 'TMPKX':
    t_b = R[k]*t_w; n_b = 2*t_b/c_b; F = t_w*s_w + t_b*s_b
    mis = a_rule('X', n_w, n_b)/a_s - 1
    lin = -F/(t_w*cw['A'] + t_b*cb['A'])
    cm = (n_w*c_w + n_b*c_b)/(n_w + n_b)
    dth = np.degrees(theta(cm) - theta(a_s))*3600
    print(f"rule {k}: t_b/t_w = {R[k]:.4f} ({100*(R[k]/R['X'] - 1):+.2f} %), t_b = {t_b:.3f} nm = {n_b:.2f} ML")
    print(f"  F = {F:+.3f} N/m, free misfit = {1e6*mis:+.0f} ppm (linear estimate {1e6*lin:+.0f} ppm)")
    print(f"  mean c/a_s - 1 = {1e6*(cm/a_s - 1):+.0f} ppm, zero-order peak shift = {dth:+.0f} arcsec")
    if k in 'TMP':
        stoney = 6*N_p*F/(M_s*h_s**2)*1e9
        assert abs(lin/mis - 1) < 0.05 and abs(bend(t_b)/stoney - 1) < 0.02
        print(f"  curvature radius: Stoney {1/stoney:+.1f} m, layered minimisation {1/bend(t_b):+.1f} m")
    if k == 'X':
        assert abs(mis) < 1e-10 and abs(cm/a_s - 1) > 1e-4
print(f"m = 0: exact t_b/t_w = {R0['X']:.4f}, rule K = {R0['K']:.4f}")
print(f"m = 0 errors: T {100*(R0['T']/R0['X'] - 1):+.2f} %, M {100*(R0['M']/R0['X'] - 1):+.2f} %, P {100*(R0['P']/R0['X'] - 1):+.2f} %")
print("error orders in mismatch: " + ", ".join(f"{k} {order[k]:.3f}" for k in 'TMPK'))
print(f"atomistic free a: 14/26 ML {a_half:.7f} nm, 28/52 ML {a_full:.7f} nm")
print(f"continuum exact a = {pred['X']:.7f} nm; interface shift ratio = {shrink:.3f}")
print("rule minus atomistic 28/52: " + ", ".join(f"{k} {1e6*(pred[k]/a_full - 1):+.1f}" for k in 'TMPKX') + " ppm")
print(f"28/52 period: atomistic {period:.5f} nm, continuum {period_c:.5f} nm")
print("checks complete")
```

It prints:

```
substrate a_s = 0.560 nm; angle exponent m = 3; well = 28 ML
1 eV/nm^3 = 0.160218 GPa
well: a = 0.570 nm, D = 2.5 eV, s = 12.0 1/nm, g = 2.2 eV
  C11 = 103.55, C12 = 49.41, A = 105.81 GPa, r = 0.9544
  C111 = -628.2, C112 = -267.3, C123 = -86.8, B = -291.2 GPa
  kappa formula = -2.6735, direct = -2.6734, 1/2 + r = 1.4544
  kappa for m = 0: -0.6299
  eps = -1.7544 %, c = 0.57962 nm
  A eps = -1.8563, with kappa = -1.9433, exact = -1.9442 GPa
barrier: a = 0.555 nm, D = 2.8 eV, s = 12.0 1/nm, g = 2.4 eV
  C11 = 120.25, C12 = 56.27, A = 123.86 GPa, r = 0.9359
  C111 = -727.9, C112 = -301.4, C123 = -88.1, B = -344.0 GPa
  kappa formula = -2.7304, direct = -2.7304, 1/2 + r = 1.4359
  kappa for m = 0: -0.6704
  eps = 0.9009 %, c = 0.55033 nm
  A eps = 1.1158, with kappa = 1.0884, exact = 1.0886 GPa
A_w/A_b = 0.8543; a_b/a_w = 0.9737; M to X factor = 1.0736
well thickness t_w = 8.115 nm; t_w sigma_w = -15.776 N/m
X-ray wavelength = 0.154 nm; substrate (004) angle = 33.3670 deg
bending: 50 periods, substrate 500 um, M_s = 120 GPa
rule T: t_b/t_w = 1.9474 (+9.04 %), t_b = 15.802 nm = 57.43 ML
  F = +1.426 N/m, free misfit = -508 ppm (linear estimate -506 ppm)
  mean c/a_s - 1 = -124 ppm, zero-order peak shift = +17 arcsec
  curvature radius: Stoney +70.1 m, layered minimisation +70.6 m
rule M: t_b/t_w = 1.6636 (-6.85 %), t_b = 13.499 nm = 49.06 ML
  F = -1.081 N/m, free misfit = +428 ppm (linear estimate +427 ppm)
  mean c/a_s - 1 = +1737 ppm, zero-order peak shift = -236 arcsec
  curvature radius: Stoney -92.5 m, layered minimisation -93.2 m
rule P: t_b/t_w = 1.6198 (-9.30 %), t_b = 13.144 nm = 47.77 ML
  F = -1.468 N/m, free misfit = +591 ppm (linear estimate +590 ppm)
  mean c/a_s - 1 = +2061 ppm, zero-order peak shift = -279 arcsec
  curvature radius: Stoney -68.1 m, layered minimisation -68.6 m
rule K: t_b/t_w = 1.7855 (-0.02 %), t_b = 14.489 nm = 52.65 ML
  F = -0.004 N/m, free misfit = +1 ppm (linear estimate +1 ppm)
  mean c/a_s - 1 = +890 ppm, zero-order peak shift = -121 arcsec
rule X: t_b/t_w = 1.7859 (+0.00 %), t_b = 14.492 nm = 52.67 ML
  F = +0.000 N/m, free misfit = +0 ppm (linear estimate -0 ppm)
  mean c/a_s - 1 = +887 ppm, zero-order peak shift = -120 arcsec
m = 0: exact t_b/t_w = 1.6914, rule K = 1.6922
m = 0 errors: T +15.14 %, M -1.64 %, P -4.23 %
error orders in mismatch: T -0.004, M 0.998, P 0.998, K 1.983
atomistic free a: 14/26 ML 0.5600415 nm, 28/52 ML 0.5600421 nm
continuum exact a = 0.5600426 nm; interface shift ratio = 2.000
rule minus atomistic 28/52: T +525.3, M -418.3, P -573.1, K -0.3, X +1.0 ppm
28/52 period: atomistic 22.42169 nm, continuum 22.42168 nm
checks complete
```
